# Surface photovoltage and the approach of core lines to flat band: a program that tests the result

```python
# Surface photovoltage V of an n-type semiconductor with a floating surface:
#   qV = kT ln(1 + Jph/J0),  J0 = A* T^2 exp(-phi_B/kT)
# Remaining upward band bending: W = W0 - qV
#   W = -kT ln(exp(-W0/kT) + Jph/JTE),  JTE = q n vbar/4
# phi_B: barrier from surface Fermi level; xi: bulk E_C - E_F;
# W0 = phi_B - xi: dark bending; Jph: collected photocurrent density.
# Core binding energy relative to flat band is -W plus a small depth term.
# Energies are in eV, all other internal quantities in SI units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq

q, kB, hbar, h = sc.e, sc.k, sc.hbar, sc.h
# Rough typical values for metal-covered n-GaAs and a soft X-ray beam
mass = 0.067 * sc.m_e
eps_r = 12.9
eps = eps_r * sc.epsilon_0
donors = 1e22
phi_B = 0.80
photon_energy, pair_energy, photon_flux = 100.0, 4.2, 1e17
escape = 0.5e-9
absorption = 100e-9
J_ph = q * photon_flux * photon_energy / pair_energy
A_star = 4 * np.pi * q * mass * kB**2 / h**3


def kt(T):
    return kB * T / q


def band_density(T, m=mass):
    return 2 * (m * kB * T / (2 * np.pi * hbar**2))**1.5


def xi(T):
    return kt(T) * np.log(band_density(T) / donors)


def dark_bending(T, phi=phi_B):
    return phi - xi(T)


def J0(T, phi=phi_B):
    return A_star * T**2 * np.exp(-phi / kt(T))


def photovoltage(T, J=J_ph, phi=phi_B):
    return kt(T) * np.log1p(J / J0(T, phi))


def J_TE(T):
    return q * donors * np.sqrt(8 * kB * T / (np.pi * mass)) / 4


def bending_formula(T, J=J_ph, phi=phi_B):
    return -kt(T) * np.log(np.exp(-dark_bending(T, phi) / kt(T)) + J / J_TE(T))


def width(W):
    return np.sqrt(2 * eps * W / (q * donors))


def kspace_flux(W, T, nodes=80):
    """Fermi-Dirac current of bulk electrons able to pass a barrier W."""
    x, weight = np.polynomial.legendre.leggauss(nodes)
    low, high = np.sqrt(W / kt(T)), np.sqrt(W / kt(T) + 40)
    kx = low + (high - low) * (x + 1) / 2
    wx = weight * (high - low) / 2
    top = np.sqrt(40)
    kp, wp = top * (x + 1) / 2, weight * top / 2
    energy = kx[:, None]**2 + kp[None, :]**2
    occupation = 1 / (np.exp(energy + xi(T) / kt(T)) + 1)
    integral = (wx * kx) @ occupation @ (wp * kp)
    k_scale = np.sqrt(2 * mass * kB * T) / hbar
    return q * hbar * k_scale**4 / (2 * np.pi**2 * mass) * integral


def balance_bending(T, J=J_ph, phi=phi_B):
    """Numerical zero of the net current, using the k-space flux."""
    W0 = dark_bending(T, phi)
    back = kspace_flux(W0, T)
    return brentq(lambda W: kspace_flux(W, T) - back - J, 1e-6, W0, xtol=1e-13)


# Thermionic law against the k-space integral
for T in (80.0, 300.0, 400.0):
    for W in (0.2, 0.4, dark_bending(T)):
        law = A_star * T**2 * np.exp(-(W + xi(T)) / kt(T))
        assert abs(kspace_flux(W, T) / law - 1) < 1e-4
flux_coarse = kspace_flux(0.2, 80.0, 40)
flux_fine = kspace_flux(0.2, 80.0, 80)
quadrature_change = abs(flux_coarse / flux_fine - 1)
assert quadrature_change < 1e-6

# Density and mean speed by Boltzmann integrals: A* T^2 exp(-xi/kT) = q n v/4
for T in (80.0, 300.0):
    k_scale = np.sqrt(2 * mass * kB * T) / hbar
    i2 = quad(lambda s: s**2 * np.exp(-s * s), 0, 10)[0]
    i3 = quad(lambda s: s**3 * np.exp(-s * s), 0, 10)[0]
    density = k_scale**3 / np.pi**2 * i2 * np.exp(-xi(T) / kt(T))
    speed = hbar * k_scale / mass * i3 / i2
    assert abs(density / donors - 1) < 1e-7
    emission = A_star * T**2 * np.exp(-xi(T) / kt(T))
    assert abs(emission / (q * density * speed / 4) - 1) < 1e-7
    assert abs(J_TE(T) / emission - 1) < 1e-7


# Time-dependent charging from the dark state to the steady state
def charge_surface(T):
    W0 = dark_bending(T)
    back = kspace_flux(W0, T)

    def rate(t, y):
        W = max(W0 - y[0], 1e-4)
        capacitance = eps / width(W)
        return [(J_ph - kspace_flux(W, T) + back) / capacitance]
    return solve_ivp(rate, (0, 0.05), [0.0], method="LSODA",
                     rtol=1e-9, atol=1e-11, dense_output=True)


for T in (400.0, 300.0, 80.0):
    run = charge_surface(T)
    assert run.success
    assert abs(run.y[0, -1] - photovoltage(T)) < 2e-6
    assert abs(dark_bending(T) - run.y[0, -1] - bending_formula(T)) < 2e-6
V_99 = 0.99 * run.y[0, -1]
time_99 = brentq(lambda t: run.sol(t)[0] - V_99, 0, 0.05)
W0_cold = dark_bending(80.0)
charge_99 = q * donors * (width(W0_cold) - width(W0_cold - V_99))
assert abs(time_99 * J_ph / charge_99 - 1) < 0.05

# Cooling slope from the numerical balance
slope = (balance_bending(80.5) - balance_bending(79.5)) / 1.0
slope_law = kB / q * (np.log(J_TE(80.0) / J_ph) + 0.5)
assert slope > 0 and abs(slope / slope_law - 1) < 1e-3
T_cross = brentq(lambda T: np.log(J0(T) / J_ph), 100, 800)


# Core-line centroid from a numerical solution of Poisson's equation
def surface_field(W, T):
    return np.sqrt(2 * q * donors / eps * (W - kt(T) * (1 - np.exp(-W / kt(T)))))


def core_offset(W, T):
    debye = np.sqrt(eps * kt(T) / (q * donors))
    u0 = W / kt(T)
    edge = np.sqrt(2 * u0)
    x = np.linspace(0, edge + 12, 400)
    rest = np.clip(edge - x, 0, None)
    guess = np.vstack([rest**2 / 2, -rest])
    sol = solve_bvp(lambda s, y: np.vstack([y[1], 1 - np.exp(-np.clip(y[0], -5, None))]),
                    lambda a, b: np.array([a[0] - u0, b[0]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.status == 0
    s, weight = np.polynomial.laguerre.laggauss(20)
    return -kt(T) * np.sum(weight * sol.sol(s * escape / debye)[0])


offsets = {}
for T in (300.0, 80.0):
    for name, W in (("dark", dark_bending(T)), ("lit", bending_formula(T))):
        offsets[T, name] = core_offset(W, T)
        predicted = -W + surface_field(W, T) * escape
        assert abs(offsets[T, name] - predicted) < 3e-5
    assert offsets[T, "dark"] < offsets[T, "lit"] < 0
assert offsets[80.0, "lit"] > offsets[300.0, "lit"]


# Collection only from the depletion layer: photocurrent vanishes at flat band
def bending_with_collection(T, J):
    W0 = dark_bending(T)

    def net(W):
        collected = J * -np.expm1(-width(W) / absorption)
        return J_TE(T) * (np.exp(-W / kt(T)) - np.exp(-W0 / kt(T))) - collected
    return brentq(net, 1e-12, W0, xtol=1e-14)


huge = 1e9 * J_ph
overshoot = bending_formula(80.0, huge)
bounded = bending_with_collection(80.0, huge)
assert overshoot < 0 < bounded

# Neglected effects, each as a change of the remaining bending at 80 K
T = 80.0
W_lit = bending_formula(T)
changes = {}
E00 = hbar / 2 * np.sqrt(donors / (mass * eps))


def action(E, W):
    e = E / W
    r = np.sqrt(1 - e)
    return W / E00 * (r - e * np.log((1 + r) / np.sqrt(e)))


E_test = 0.3 * W_lit
z_turn = width(W_lit) * (1 - np.sqrt(0.3))
direct = quad(lambda z: 2 / hbar * np.sqrt(2 * mass * q * max(
    W_lit * (1 - z / width(W_lit))**2 - E_test, 0)), 0, z_turn)[0]
assert abs(direct / action(E_test, W_lit) - 1) < 1e-5


def tunnel_current(W):
    below = quad(lambda E: np.exp(-action(E, W) - E / kt(T)), 1e-9 * W, W * (1 - 1e-12),
                 epsabs=0, epsrel=1e-8, limit=200)[0] / kt(T)
    return J_TE(T) * (below + np.exp(-W / kt(T)))


changes["tunnelling (WKB)"] = brentq(
    lambda W: np.log(tunnel_current(W) / J_ph), 0.5 * W_lit, 2 * W_lit) - W_lit


def image_lowering(W):
    return np.sqrt(q * surface_field(W, T) / (4 * np.pi * eps))


changes["image-force lowering"] = brentq(
    lambda W: W - image_lowering(W) - W_lit, W_lit, 2 * W_lit) - W_lit


def fermi_density(x):
    integral = quad(lambda s: 2 * s * s / (np.exp(s * s + x / kt(T)) + 1), 0, 8)[0]
    return band_density(T) * 2 / np.sqrt(np.pi) * integral


xi_fermi = brentq(lambda x: fermi_density(x) / donors - 1, -0.05, 0.1)
changes["degeneracy"] = xi(T) - xi_fermi
donor_depth = 0.006
n_free = brentq(lambda n: n * (1 + 2 * n / band_density(T) * np.exp(donor_depth / kt(T)))
                - donors, 0, donors)
changes["donor freeze-out"] = kt(T) * np.log(n_free / donors)
changes["partial collection"] = bending_with_collection(T, J_ph) - W_lit
mobility = 0.5
v_emit = J_TE(T) / (q * donors)
changes["diffusion limit"] = -kt(T) * np.log1p(v_emit / (mobility * surface_field(W_lit, T)))
barrier_rise = 0.08
changes["barrier +0.08 eV"] = balance_bending(T, phi=phi_B + barrier_rise) - balance_bending(T)
assert abs(changes["barrier +0.08 eV"]) < 1e-6
state_density = 1e18
level_move = donors * (width(W0_cold) - width(W_lit)) / state_density


def recombination_ratio(T, gap, lifetime=1e-9):
    n_i = np.sqrt(band_density(T) * band_density(T, 0.5 * sc.m_e)) * np.exp(-gap / (2 * kt(T)))
    current = q * n_i * width(bending_formula(T)) / (2 * lifetime)
    return current * np.exp(photovoltage(T) / (2 * kt(T))) / J_ph


series_drop = J_ph * 0.5e-3 / (q * donors * mobility)
emission_ratio = 0.05 * q * photon_flux / J_ph

print("Inputs (rough typical n-GaAs values)")
print(f"mass {mass/sc.m_e:.3f} m_e, permittivity {eps_r:.1f}, barrier {phi_B:.2f} eV")
print(f"donor density {donors*1e-6:.1e} cm^-3")
print(f"photon energy {photon_energy:.0f} eV, pair energy {pair_energy:.1f} eV")
print(f"photon flux {photon_flux*1e-4:.1e} cm^-2 s^-1")
print(f"escape depth {escape*1e9:.1f} nm, absorption length {absorption*1e9:.0f} nm")
print(f"Richardson constant {A_star*1e-4:.2f} A cm^-2 K^-2")
print(f"photocurrent density {J_ph*1e-4:.3e} A/cm^2")
print("T(K)  kT(meV)  xi(eV)  J0(A/cm2)  W0(eV)  qV(eV)  W(eV)")
for temp in (400.0, 300.0, 200.0, 150.0, 100.0, 80.0):
    print(f"{temp:4.0f}  {kt(temp)*1e3:6.2f}  {xi(temp):6.4f}  {J0(temp)*1e-4:9.2e}"
          f"  {dark_bending(temp):6.4f}  {photovoltage(temp):6.4f}  {bending_formula(temp):6.4f}")
print(f"crossover temperature J0 = Jph: {T_cross:.1f} K")
for temp in (300.0, 80.0):
    print(f"J_TE at {temp:.0f} K: {J_TE(temp)*1e-4:.3e} A/cm^2")
    gain = balance_bending(temp) - balance_bending(temp, 10 * J_ph)
    print(f"extra shift for 10x flux at {temp:.0f} K: {gain*1e3:.1f} meV")
print(f"slope dW/dT at 80 K: numerical {slope*1e3:.4f}, formula {slope_law*1e3:.4f} meV/K")
print(f"time to 99% of V at 80 K: {time_99*1e3:.3f} ms")
for (temp, name), value in offsets.items():
    print(f"core line minus flat band, {temp:.0f} K {name}: {value:.4f} eV")
print(f"depletion width at 80 K: dark {width(W0_cold)*1e9:.0f}, lit {width(W_lit)*1e9:.0f} nm")
print(f"surface field at 80 K: dark {surface_field(W0_cold, T)*1e-8:.4f},"
      f" lit {surface_field(W_lit, T)*1e-8:.4f} MV/cm")
print(f"1e9x flux, 80 K: constant-Jph W {overshoot*1e3:.2f} meV")
print(f"1e9x flux, 80 K: field-collected W {bounded*1e3:.2f} meV")
print("Neglected effects: change of lit W at 80 K")
for name, value in changes.items():
    print(f"  {name}: {value*1e3:+.3f} meV")
print(f"tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"free-electron fraction with 6 meV donors, 80 K: {n_free/donors:.3f}")
print(f"surface Fermi-level move, 1e14 states/(eV cm^2): {level_move*1e3:.2f} meV")
print(f"recombination/photocurrent at 300 K: {recombination_ratio(300.0, 1.42):.1e}")
print(f"recombination/photocurrent at 80 K: {recombination_ratio(80.0, 1.50):.1e}")
print(f"series voltage drop, 0.5 mm wafer: {series_drop*1e6:.2f} uV")
print(f"photoemission/photocurrent, 0.05 electrons per photon: {emission_ratio:.1e}")
print(f"quadrature change, 40 to 80 nodes: {quadrature_change:.1e}")
print("all good")
```

Running it gives:

```
Inputs (rough typical n-GaAs values)
mass 0.067 m_e, permittivity 12.9, barrier 0.80 eV
donor density 1.0e+16 cm^-3
photon energy 100 eV, pair energy 4.2 eV
photon flux 1.0e+13 cm^-2 s^-1
escape depth 0.5 nm, absorption length 100 nm
Richardson constant 8.05 A cm^-2 K^-2
photocurrent density 3.815e-05 A/cm^2
T(K)  kT(meV)  xi(eV)  J0(A/cm2)  W0(eV)  qV(eV)  W(eV)
 400   34.47  0.1449   1.07e-04  0.6551  0.0105  0.6446
 300   25.85  0.0975   2.63e-08  0.7025  0.1882  0.5143
 200   17.23  0.0545   2.23e-15  0.7455  0.4061  0.3394
 150   12.93  0.0353   2.39e-22  0.7647  0.5120  0.2527
 100    8.62  0.0183   3.87e-36  0.7817  0.6150  0.1667
  80    6.89  0.0123   2.06e-46  0.7877  0.6551  0.1326
crossover temperature J0 = Jph: 384.2 K
J_TE at 300 K: 1.665e+04 A/cm^2
extra shift for 10x flux at 300 K: 59.5 meV
J_TE at 80 K: 8.599e+03 A/cm^2
extra shift for 10x flux at 80 K: 15.9 meV
slope dW/dT at 80 K: numerical 1.7005, formula 1.7005 meV/K
time to 99% of V at 80 K: 0.823 ms
core line minus flat band, 300 K dark: -0.7003 eV
core line minus flat band, 300 K lit: -0.5124 eV
core line minus flat band, 80 K dark: -0.7853 eV
core line minus flat band, 80 K lit: -0.1317 eV
depletion width at 80 K: dark 335, lit 137 nm
surface field at 80 K: dark 0.0468, lit 0.0188 MV/cm
1e9x flux, 80 K: constant-Jph W -10.27 meV
1e9x flux, 80 K: field-collected W 2.23 meV
Neglected effects: change of lit W at 80 K
  tunnelling (WKB): +14.227 meV
  image-force lowering: +14.889 meV
  degeneracy: +0.406 meV
  donor freeze-out: -2.901 meV
  partial collection: +1.986 meV
  diffusion limit: -0.383 meV
  barrier +0.08 eV: +0.000 meV
tunnelling energy E00: 2.00 meV
free-electron fraction with 6 meV donors, 80 K: 0.657
surface Fermi-level move, 1e14 states/(eV cm^2): 1.98 meV
recombination/photocurrent at 300 K: 5.0e-03
recombination/photocurrent at 80 K: 1.9e-20
series voltage drop, 0.5 mm wafer: 0.24 uV
photoemission/photocurrent, 0.05 electrons per photon: 2.1e-03
quadrature change, 40 to 80 nodes: 4.7e-14
all good
```
